# Why electron scattering makes a metal's zone-centre phonon adiabatic: test program

```python
"""
Zone-centre phonon in a metal with electron scattering.

Result under test: the stiffness of a q=0 mode u that shifts band energies by g_k*u is
    K(w) = K_NA - S/(1 - i*w*tau),   S = sum_k (-df/dE) * (g_k - gbar)^2,
so that the frequency goes from w_NA (w*tau >> 1, frozen occupations) to w_A
(w*tau << 1, occupations follow), w_A^2 = w_NA^2 - S/M, and the damping has its
maximum close to w*tau = 1 if the coupling is weak (w_A close to w_NA).

Symbols: f Fermi function, gbar average of g over the Fermi surface, M mode mass,
tau relaxation time of the occupations, R = 1/tau, u ~ exp(s*t) with
s = -gamma +- i*w_r, full width = 2*gamma.  Wavenumbers and rates are in cm^-1,
a rate being 1/(2*pi*c*tau).
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit, iv

# ---------------------------------------------------------------- band model
hop, aniso, offset, hybrid = 0.5, 0.3, 0.1, 0.4      # eV
coupling = 1.5                                      # eV/angstrom
kT = 0.025                                          # eV
electrons = 1.0                                     # per cell
mass_u = 40.0                                       # atomic mass units
nu_na = 200.0                                       # cm^-1
mesh = 240
k1 = (np.arange(mesh) + 0.5) * 2 * np.pi / mesh - np.pi
kx, ky = np.meshgrid(k1, k1, indexing="ij")
band_sign = np.array([-1.0, 1.0])[:, None, None]


def bands(u, shift=0.0):
    """Energies of both bands with the mode displaced by u, at kx + shift."""
    common = -2 * hop * (np.cos(kx + shift) + np.cos(ky))
    polar = offset + aniso * (np.cos(kx + shift) - np.cos(ky)) + coupling * u
    return common + band_sign * np.sqrt(polar**2 + hybrid**2)


def cell_sum(values):
    """Sum over bands and spin, average over k: a quantity per cell."""
    return 2 * np.sum(values) / mesh**2


def fermi(energy, mu):
    return expit(-(energy - mu) / kT)


def chemical_potential(energy):
    return brentq(lambda m: cell_sum(fermi(energy, m)) - electrons,
                  -4, 4, xtol=1e-13)


def free_energy(u):
    energy = bands(u)
    mu = chemical_potential(energy)
    return (-kT * cell_sum(np.logaddexp(0, -(energy - mu) / kT))
            + mu * electrons)


energy0 = bands(0.0)
mu0 = chemical_potential(energy0)
occ0 = fermi(energy0, mu0)
weight = occ0 * (1 - occ0) / kT
polar0 = offset + aniso * (np.cos(kx) - np.cos(ky))
half_gap = np.sqrt(polar0**2 + hybrid**2)
g = band_sign * coupling * polar0 / half_gap
dos = cell_sum(weight)
g_mean = cell_sum(weight * g) / dos
softening = cell_sum(weight * (g - g_mean)**2)

# Curvatures: free energy with relaxed occupations, band energy with frozen ones.
h = 5e-4
curv_relaxed = (free_energy(h) - 2 * free_energy(0) + free_energy(-h)) / h**2
curv_frozen = cell_sum(occ0 * (bands(h) - 2 * energy0 + bands(-h))) / h**2
assert abs((curv_frozen - curv_relaxed) / softening - 1) < 2e-3

# Frozen-occupation curvature is interband mixing, nearly static at the phonon energy.
ev_per_cm = const.h * const.c * 100 / const.e
phonon_ev = nu_na * ev_per_cm


def interband(energy):
    element2 = (coupling * hybrid / half_gap)**2
    gap = 2 * half_gap
    return -4 * np.mean(element2 * (occ0[0] - occ0[1]) * gap
                        / (gap**2 - energy**2))


assert abs(interband(0) / curv_frozen - 1) < 1e-3
interband_change = interband(phonon_ev) / interband(0) - 1
assert abs(interband_change) < 0.01


# Clean metal at small q: static and dynamic limits of the screened intraband bubble.
def clean_bubble(q, energy):
    e1, e2 = bands(0, -q / 2), bands(0, q / 2)
    ratio = (fermi(e1, mu0) - fermi(e2, mu0)) / (e2 - e1 - energy)
    gg, g1, one = cell_sum(g * g * ratio), cell_sum(g * ratio), cell_sum(ratio)
    return gg - g1**2 / one


small_q = 1e-3
clean_static = clean_bubble(small_q, 0.0)
clean_dynamic = clean_bubble(small_q, phonon_ev)
assert abs(clean_static / softening - 1) < 2e-3
assert abs(clean_dynamic / softening) < 0.01

# ------------------------------------- quantum response with explicit disorder
# Levels on a uniform ladder, mixed by a random matrix; golden-rule rate is given.
# The coupling has mean 1 and variance 1, so only the variance may appear.
rng = np.random.default_rng(7)
size, width, temp = 1600, 60.0, 4.0
density = size / width
ladder = (np.arange(size) + 0.5) / density - width / 2
disorder_error = 0.0
disorder_rows = []
for rate in (1.0, 2.0):
    v = np.sqrt(rate / (2 * np.pi * density))
    noise = rng.standard_normal((size, size))
    levels, states = np.linalg.eigh(np.diag(ladder)
                                    + v * (noise + noise.T) / np.sqrt(2))
    g_site = 1 + rng.permutation(np.repeat([-1.0, 1.0], size // 2))
    element2 = (states.T @ (g_site[:, None] * states))**2
    occ = expit(-levels / temp)
    numer = element2 * (occ[:, None] - occ[None, :])
    diff = levels[None, :] - levels[:, None]
    for w in (0.0, 0.5, 1.0, 2.0):
        z = w + 0.3j
        kubo = np.sum(numer / (diff - z)) / density
        law = 1 / (1 - 1j * z / rate)
        disorder_error = max(disorder_error, abs(kubo - law))
        if w == 1.0:
            disorder_rows.append((rate, kubo, law))
# Finite band width, level spacing and sampling each leave an error of about a percent.
assert disorder_error < 0.06, disorder_error

# ---------------------------- anisotropic scattering: which relaxation time counts
n_ang, peaking, w_test = 360, 4.0, 0.7
theta = 2 * np.pi * np.arange(n_ang) / n_ang
kernel = np.exp(peaking * np.cos(theta[:, None] - theta[None, :]))
kernel /= kernel.sum(axis=1)[:, None]               # total out-scattering rate 1
collision = kernel - np.eye(n_ang)
g_ang = np.cos(2 * theta)
delta_n = np.linalg.solve(-1j * w_test * np.eye(n_ang) - collision,
                          collision @ g_ang)
response = -np.mean(g_ang * delta_n) / np.mean(g_ang**2)
tau_ratio = 1 / (1 - iv(2, peaking) / iv(0, peaking))
assert abs(response - 1 / (1 - 1j * w_test * tau_ratio)) < 1e-8
assert abs(response - 1 / (1 - 1j * w_test)) > 0.1   # lifetime would be wrong

# ---------------------------------------------------------- phonon frequencies
to_si = const.e / const.angstrom**2
omega_unit = 2 * np.pi * const.c * 100
shift2 = softening * to_si / (mass_u * const.atomic_mass) / omega_unit**2
assert 0 < shift2 < nu_na**2
nu_a = np.sqrt(nu_na**2 - shift2)


def pole(rate, high=nu_na, low=nu_a):
    roots = np.roots([1, rate, high**2, rate * low**2])
    return roots[np.argmax(roots.imag)]


# The pole of the complete set of kinetic equations, one occupation per state.
n_state = 150
w_state = rng.uniform(0.2, 1.0, n_state)
g_state = 3 + rng.standard_normal(n_state)
g_avg = np.sum(w_state * g_state) / w_state.sum()
spread = np.sum(w_state * (g_state - g_avg)**2)
scale = np.sqrt(shift2 / nu_na**2 / spread)
g_state, g_avg = g_state * scale, g_avg * scale
for rate in (0.2, 1.0, 5.0):
    full = np.zeros((n_state + 2, n_state + 2))
    full[0, 1] = 1
    full[1, 0] = -1
    full[1, 2:] = -g_state
    full[2:, 0] = -rate * w_state * (g_state - g_avg)
    full[2:, 2:] = -rate * (np.eye(n_state)
                            - w_state[:, None] / w_state.sum())
    eigen = np.linalg.eigvals(full)
    s_full = eigen[np.argmax(eigen.imag)]
    assert abs(s_full - pole(rate * nu_na) / nu_na) < 1e-6

# Closed damping law in terms of the real root.
for rate in (20.0, 150.0, 900.0):
    s = pole(rate)
    r = rate + 2 * s.real
    gamma_law = r * shift2 / (2 * (r**2 + nu_a**2))
    assert abs(-s.real / gamma_law - 1) < 1e-7

# Position and height of the maximum, found by search.
best = minimize_scalar(lambda x: pole(np.exp(x)).real,
                       bounds=(np.log(20), np.log(2000)), method="bounded",
                       options={"xatol": 1e-9})
rate_found = np.exp(best.x)
rate_max = (nu_na**2 + nu_a**2) / (2 * nu_a)
fwhm_max = shift2 / (2 * nu_a)
s_max = pole(rate_max)
assert abs(rate_found / rate_max - 1) < 1e-4
assert abs(-2 * best.fun / fwhm_max - 1) < 1e-8
assert abs(abs(s_max)**2 / ((nu_na**2 + nu_a**2) / 2) - 1) < 1e-9
product_max = abs(s_max) / rate_max
assert abs(product_max - nu_a / np.sqrt((nu_na**2 + nu_a**2) / 2)) < 1e-9

# Both ends of the crossover.
assert abs(pole(1e-3).imag - nu_na) < 1e-3 and abs(pole(1e-3).real) < 1e-3
assert abs(pole(1e7).imag - nu_a) < 1e-2 and abs(pole(1e7).real) < 1e-2

# Oscillation survives at every rate only below a frequency ratio of three.
scan = np.linspace(1, 12, 1101)
assert min(pole(x, 2.9, 1.0).imag for x in scan) > 0.05
assert min(pole(x, 3.1, 1.0).imag for x in scan) < 1e-9

# --------------------------------------------------------------------- output
print(f"hopping, anisotropy: {hop}, {aniso} eV")
print(f"orbital offset, hybridization: {offset}, {hybrid} eV")
print(f"coupling of the mode: {coupling} eV/angstrom")
print(f"kT: {kT} eV; electrons per cell: {electrons}")
print(f"mode mass: {mass_u} u; k mesh: {mesh} x {mesh}")
print(f"chemical potential: {mu0:.4f} eV")
print(f"density of states, both spins: {dos:.4f} per eV per cell")
print(f"Fermi-surface mean of g: {g_mean:.4f} eV/angstrom")
print(f"Fermi-surface variance of g: {softening/dos:.4f} eV^2/angstrom^2")
print(f"S from the variance: {softening:.5f} eV/angstrom^2")
print(f"electronic curvature, frozen: {curv_frozen:.5f} eV/angstrom^2")
print(f"electronic curvature, relaxed: {curv_relaxed:.5f} eV/angstrom^2")
print(f"frozen minus relaxed: {curv_frozen-curv_relaxed:.5f} eV/angstrom^2")
print(f"smallest interband separation at equal k: {2*half_gap.min():.3f} eV")
print(f"phonon energy: {phonon_ev:.5f} eV")
print(f"relative interband change at phonon energy: {interband_change:.2e}")
print(f"small q times lattice constant: {small_q}")
print(f"clean bubble, static: {clean_static:.5f} eV/angstrom^2")
print(f"clean bubble, at phonon energy: {clean_dynamic:.2e} eV/angstrom^2")
print(f"disorder test: {size} levels, largest deviation {disorder_error:.3f}")
for rate, kubo, law in disorder_rows:
    print(f"  rate {rate}, frequency 1+0.3i: Kubo {kubo:.3f}, law {law:.3f}")
print(f"forward-peaked scattering, peaking parameter: {peaking}")
print(f"deformation time / single-particle lifetime: {tau_ratio:.3f}")
print(f"nonadiabatic frequency: {nu_na:.2f} cm^-1")
print(f"adiabatic frequency: {nu_a:.2f} cm^-1")
print(f"full shift: {nu_na-nu_a:.2f} cm^-1")
print("rate (cm^-1) | w_r*tau | frequency (cm^-1) | full width (cm^-1)")
for rate in (10.0, 50.0, 100.0, rate_max, 400.0, 1000.0):
    s = pole(rate)
    print(f"  {rate:8.2f} | {s.imag/rate:7.3f} | {s.imag:7.2f} | {-2*s.real:6.3f}")
print(f"rate at maximum width: {rate_max:.2f} cm^-1")
print(f"tau at maximum width: {1e15/(omega_unit*rate_max):.2f} fs")
print(f"|s|*tau at maximum width: {product_max:.4f}")
print(f"maximum full width: {fwhm_max:.3f} cm^-1")
print(f"maximum width / full shift: {fwhm_max/(nu_na-nu_a):.4f}")
print(f"hbar/tau at rate 1000 cm^-1: {1000*ev_per_cm:.4f} eV")
print("no test failed")
```

Output:

```
hopping, anisotropy: 0.5, 0.3 eV
orbital offset, hybridization: 0.1, 0.4 eV
coupling of the mode: 1.5 eV/angstrom
kT: 0.025 eV; electrons per cell: 1.0
mode mass: 40.0 u; k mesh: 240 x 240
chemical potential: -0.8573 eV
density of states, both spins: 1.2829 per eV per cell
Fermi-surface mean of g: -0.1996 eV/angstrom
Fermi-surface variance of g: 0.8291 eV^2/angstrom^2
S from the variance: 1.06372 eV/angstrom^2
electronic curvature, frozen: -1.60885 eV/angstrom^2
electronic curvature, relaxed: -2.67258 eV/angstrom^2
frozen minus relaxed: 1.06372 eV/angstrom^2
smallest interband separation at equal k: 0.800 eV
phonon energy: 0.02480 eV
relative interband change at phonon energy: 7.44e-04
small q times lattice constant: 0.001
clean bubble, static: 1.06372 eV/angstrom^2
clean bubble, at phonon energy: -5.47e-04 eV/angstrom^2
disorder test: 1600 levels, largest deviation 0.026
  rate 1.0, frequency 1+0.3i: Kubo 0.476+0.371j, law 0.483+0.372j
  rate 2.0, frequency 1+0.3i: Kubo 0.711+0.319j, law 0.731+0.318j
forward-peaked scattering, peaking parameter: 4.0
deformation time / single-particle lifetime: 2.316
nonadiabatic frequency: 200.00 cm^-1
adiabatic frequency: 181.02 cm^-1
full shift: 18.98 cm^-1
rate (cm^-1) | w_r*tau | frequency (cm^-1) | full width (cm^-1)
     10.00 |  19.996 |  199.96 |  1.805
     50.00 |   3.981 |  199.06 |  8.669
    100.00 |   1.966 |  196.58 | 15.331
    200.99 |   0.948 |  190.48 | 19.974
    400.00 |   0.461 |  184.45 | 15.393
   1000.00 |   0.182 |  181.63 |  7.049
rate at maximum width: 200.99 cm^-1
tau at maximum width: 26.41 fs
|s|*tau at maximum width: 0.9490
maximum full width: 19.974 cm^-1
maximum width / full shift: 1.0524
hbar/tau at rate 1000 cm^-1: 0.1240 eV
no test failed
```
